# Why tin grain orientation makes some solder joints fail early under current: test program

```python
# Result under test: in a wide single-grain tin joint the cathode metal lasts
#   t = h n_M kT / (x n_Sn Z e rho j [D_a + (D_c-D_a) cos(theta)^2]),
# so joints with the tin c axis along the current can fail early.
# h: metal thickness; n_M, n_Sn: atomic densities; x: dissolved fraction;
# Z: size of effective charge; rho: resistivity; j: current density;
# D_c, D_a: solute diffusivity along and across c; theta: c axis to current;
# P = Z e rho j L/(kT): drift number for tin height L; r = D_c/D_a.
# Material parameters are rough typical values near 423 K.
import numpy as np
from scipy.constants import e, k as kB
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.spatial.transform import Rotation

T = 423.0
height, width = 50e-6, 250e-6
j, rho = 1e8, 1.7e-7
D_c, D_a = 1e-9, 2e-11
D_c_Ni, D_a_Ni = 1e-8, 4e-13
Z, x_Cu = 3.0, 2e-5
n_Sn, n_Cu, n_Ni = 3.7e28, 8.5e28, 9.1e28
h_Cu, h_Ni = 10e-6, 2e-6
D_Sn, Z_Sn, h_void = 1e-16, 10.0, 1e-6
hour = 3600.0
r = D_c / D_a
field = rho * j
force = Z * e * field
P = force * height / (kB * T)


def D_along(theta):
    return D_a + (D_c - D_a) * np.cos(theta)**2


def life(theta):
    flux = x_Cu * n_Sn * D_along(theta) * force / (kB * T)
    return h_Cu * n_Cu / flux


def dead_share(t):
    return 1 - np.sqrt((life(np.pi/2) / t - 1) / (r - 1))


# Channel geometry from explicit atoms of white tin (lengths in angstrom)
a_lat, c_lat = 5.83, 3.18
basis = np.array([[0, 0, 0], [0, .5, .25], [.5, .5, .5], [.5, 0, .75]])
cells = np.array([[p, q, s] for p in range(-1, 3) for q in range(-1, 3)
                  for s in range(-2, 4)])
atoms = (cells[:, None, :] + basis[None]).reshape(-1, 3)
atoms = atoms * np.array([a_lat, a_lat, c_lat])


def clearance(points):
    gap = points[:, None, :] - atoms[None]
    return np.sqrt((gap**2).sum(axis=2)).min(axis=1)


zs = np.linspace(0, c_lat, 81)
axis_gap = clearance(np.column_stack(
    [np.full(81, a_lat/4), np.full(81, a_lat/4), zs]))
yy, zz = np.meshgrid(np.linspace(0, a_lat/2, 81), zs)
wall_gap = clearance(np.column_stack(
    [np.full(yy.size, a_lat/2), yy.ravel(), zz.ravel()])).max()
assert axis_gap.min() > wall_gap

# Drift speed from explicitly biased hops in a tilted crystal
tilt = np.radians(35.0)
turn = Rotation.from_euler("zyz", [0.7, tilt, 0.4]).as_matrix()
drift = 0.0
for col, D, hop in ((0, D_a, 2.9e-10), (1, D_a, 2.9e-10), (2, D_c, 0.8e-10)):
    for sign in (1, -1):
        dz = sign * hop * turn[2, col]
        drift += D / hop**2 * np.exp(force * dz / (2*kB*T)) * dz
assert np.isclose(drift, D_along(tilt) * force / (kB*T), rtol=1e-6)
life_from_hops = h_Cu * n_Cu / (x_Cu * n_Sn * drift)
assert np.isclose(life_from_hops, life(tilt), rtol=1e-6)


# Steady one-dimensional flux by finite volumes, in units with D = L = 1
def steady_flux(peclet, c_cathode, c_anode, rate, n=400):
    A, b = np.zeros((n + 2, n + 2)), np.zeros(n + 2)
    for i in range(n):
        A[i, i] = -(n + peclet/2)
        A[i, i+1] = n - peclet/2
        A[i, -1] = 1
    A[n, 0], A[n, -1], b[n] = 1, 1/rate, c_cathode
    A[n+1, n], A[n+1, -1], b[n+1] = 1, -1/rate, c_anode
    return np.linalg.solve(A, b)[-1]


def end_factor(peclet, c_cathode, c_anode):
    return (c_cathode*np.exp(peclet) - c_anode) / np.expm1(peclet)


for p_test in (0.07, 1.5):
    got = steady_flux(p_test, 1, 1, 1e9)
    assert np.isclose(got, p_test, rtol=1e-5)
    got = steady_flux(p_test, 1, 0.8, 1e9)
    assert np.isclose(got, p_test*end_factor(p_test, 1, 0.8), rtol=1e-4)
    for rate in (0.5, 5.0):
        law = p_test / (1 + p_test/rate/np.tanh(p_test/2))
        assert np.isclose(steady_flux(p_test, 1, 1, rate), law, rtol=1e-4)

# Slowest start-up rate and Joule-heating profile by finite differences
n = 199
step = 1 / (n + 1)
lap = (np.diag(np.full(n, -2.0)) + np.diag(np.ones(n-1), 1)
       + np.diag(np.ones(n-1), -1)) / step**2
grad = (np.diag(np.ones(n-1), 1) - np.diag(np.ones(n-1), -1)) / (2*step)
slow_rate = -np.linalg.eigvals(lap - 1.5*grad).real.max()
assert np.isclose(slow_rate, np.pi**2 + 1.5**2/4, rtol=1e-3)
peak = np.linalg.solve(-lap, np.ones(n)).max()
assert np.isclose(peak, 1/8, rtol=1e-6)


# Two-dimensional finite elements: faces at solubility, side walls closed
def tensor(theta, fast, slow):
    c = np.array([np.sin(theta), np.cos(theta)])
    return slow*np.eye(2) + (fast - slow)*np.outer(c, c)


def joint_D(w, l, grains, nx, nz, p=0.01):
    hx, hz = w/nx, l/nz
    K = np.array([[1., -1.], [-1., 1.]])
    M = np.array([[2., 1.], [1., 2.]]) / 6
    G = np.array([[-.5, -.5], [.5, .5]])
    mats = []
    for i in range(nz):
        D = grains[i * len(grains) // nz]
        cross = np.kron(G.T, G)
        m = (D[0, 0]*hz/hx*np.kron(M, K) + D[1, 1]*hx/hz*np.kron(K, M)
             + D[0, 1]*(cross + cross.T))
        mats.append(m * np.exp(p*(i + 0.5)/nz))
    ix, iz = np.meshgrid(np.arange(nx), np.arange(nz))
    first = (iz*(nx + 1) + ix).ravel()
    nodes = np.stack([first, first+1, first+nx+1, first+nx+2], axis=1)
    vals = np.array(mats)[iz.ravel()]
    rows = np.repeat(nodes, 4, axis=1).ravel()
    cols = np.tile(nodes, (1, 4)).ravel()
    size = (nx + 1)*(nz + 1)
    S = coo_matrix((vals.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    phi = np.zeros(size)
    phi[:nx+1] = 1
    phi[-(nx+1):] = np.exp(-p)
    inner = np.arange(nx + 1, size - nx - 1)
    phi[inner] = spsolve(S[inner][:, inner].tocsc(), -(S @ phi)[inner])
    return (S @ phi)[:nx+1].sum() / w / (p/l)


th = np.radians(30.0)
D30 = tensor(th, 1.0, 1/r)
wide5 = joint_D(5, 1, [D30], 200, 40)
wide10 = joint_D(10, 1, [D30], 400, 40)
# Subtracting two widths removes the effect of the side walls
assert np.isclose((10*wide10 - 5*wide5)/5, D_along(th)/D_c, rtol=5e-3)
tall20 = joint_D(1, 20, [D30], 20, 200)
tall40 = joint_D(1, 40, [D30], 20, 400)
# Subtracting two heights removes the effect of the end faces
column_D = 20 / (40/tall40 - 20/tall20)
assert np.isclose(column_D, 1/np.linalg.inv(D30)[1, 1], rtol=1e-2)
th60 = np.radians(60.0)
D60 = tensor(th60, 1.0, 1e-3)
connected = joint_D(5, 1, [D60], 400, 80) / D60[1, 1]
# Sideways leakage and grid error both raise the flux above the formula
excess = connected - (1 - np.tan(th60)/5)
assert -0.005 < excess < 0.06
stack = [tensor(0, 1.0, 1/r), tensor(np.pi/2, 1.0, 1/r)]
stacked_D = joint_D(1, 1, stack, 10, 40)
assert np.isclose(stacked_D, 2/(1 + r), rtol=5e-3)
side_factor = joint_D(width/height, 1, [D30], 200, 40, P) / D30[1, 1]

# Lives of randomly turned crystals against the closed distribution
turns = Rotation.random(200000, random_state=7).as_matrix()
D_sample = (turns[:, 2, :]**2) @ np.array([D_a, D_a, D_c])
lives = h_Cu*n_Cu*kB*T / (x_Cu*n_Sn*force*D_sample)
t_c, t_a = life(0), life(np.pi/2)
t_void = h_void*kB*T / (D_Sn*Z_Sn*e*field)
assert t_c < t_void/2 < t_void < t_a
for t in (1.3*t_c, t_void/2, t_void, 10*t_c):
    assert abs((lives < t).mean() - dead_share(t)) < 0.005
median = 4*r/(r + 3) * t_c
mean = t_a*np.arctan(np.sqrt(r - 1))/np.sqrt(r - 1)
assert np.isclose(np.median(lives), median, rtol=0.02)
assert np.isclose(lives.mean(), mean, rtol=0.015)
t_iso = h_Cu*n_Cu*kB*T / (x_Cu*n_Sn*force*(D_c + 2*D_a)/3)
double_tilt = np.arccos(np.sqrt((r/2 - 1)/(r - 1)))
assert np.isclose(life(double_tilt), 2*t_c)
void_tilt = np.arccos(1 - dead_share(t_void))
assert np.isclose(life(void_tilt), t_void)

# Nickel and the sizes of neglected effects
x_Ni = x_Cu * h_Ni*n_Ni*D_c / (h_Cu*n_Cu*D_c_Ni)
heat_solution, delta_T = 0.35, 1.0
solubility_change = heat_solution*e*delta_T/(kB*T**2)
thermal_factor = end_factor(P, 1 + solubility_change, 1)
stress, solute_volume = 5e6, 1.2e-29
stress_ratio = stress*solute_volume/(force*height)
rho_ratio, conductivity = 1.4, 60.0
joule = rho*j**2*height**2/(8*conductivity)
v_c, v_a = D_c*force/(kB*T), D_a*force/(kB*T)
k_half = v_c/np.tanh(P/2)
r_slow = r*(1 + v_a/k_half/np.tanh(P/2))/2
tin_left = height - h_Cu*n_Cu*5/6/n_Sn


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Tin height L", height*1e6, "um")
show("Joint width W", width*1e6, "um")
show("Current density", j*1e-4, "A/cm2")
show("Tin resistivity", rho*1e8, "uohm cm")
show("Cu D along c", D_c*1e4, "cm2/s")
show("Cu D across c", D_a*1e4, "cm2/s")
show("Cu anisotropy r", r)
show("Effective charge size, Cu", Z)
show("Dissolved Cu per Sn atom", x_Cu)
show("Atomic density Sn", n_Sn*1e-6, "cm^-3")
show("Atomic density Cu", n_Cu*1e-6, "cm^-3")
show("Cu pad thickness", h_Cu*1e6, "um")
show("Channel: least distance to atom centre", axis_gap.min(), "angstrom")
show("Channel: greatest such distance on axis", axis_gap.max(), "angstrom")
show("Channel wall: widest opening", wall_gap, "angstrom")
show("Electric field", field*1e-2, "V/cm")
show("Thermal voltage kT/e", kB*T/e*1e3, "mV", 4)
show("Drift number P", P)
show("Cu drift speed along c", v_c*1e6, "um/s")
show("Cu flux along c", x_Cu*n_Sn*v_c*1e-4, "cm^-2 s^-1")
show("Cu life, c along current", t_c/hour, "h")
show("Cu life, c across current", t_a/hour, "h", 4)
show("Tilt that doubles shortest life", np.degrees(double_tilt), "deg")
show("Median Cu life, random grains", median/hour, "h")
show("Mean Cu life, random grains", mean/hour, "h", 4)
show("Cu life if tin were isotropic, same mean D", t_iso/hour, "h")
print(f"Void inputs: D_Sn {D_Sn*1e4:.1e} cm2/s, Z_Sn {Z_Sn:.0f},",
      f"thickness {h_void*1e6:.1f} um")
show("Tin voiding life", t_void/hour, "h")
show("Tilt where Cu life equals voiding life", np.degrees(void_tilt), "deg")
show("Share failing by Cu loss before voiding", 100*dead_share(t_void), "%")
show("Share failing before half voiding life", 100*dead_share(t_void/2), "%")
show("D/D_c at 30 deg, wide joint", D_along(th)/D_c)
show("D/D_c at 30 deg, tall column", column_D)
show("D/D_c, aligned and crossed grains stacked", stacked_D)
show("Side-wall flux factor, example strip at 30 deg", side_factor)
show("Connected share at 60 deg, W/L=5, formula", 1 - np.tan(th60)/5)
show("Same from finite elements, coarse grid, r=1000", connected)
show("Ni D along c", D_c_Ni*1e4, "cm2/s")
show("Ni D across c", D_a_Ni*1e4, "cm2/s")
show("Ni anisotropy", D_c_Ni/D_a_Ni)
print(f"Ni layer: {h_Ni*1e6:.1f} um, density {n_Ni*1e-6:.2e} cm^-3")
show("Ni per Sn atom for same aligned life, same Z", x_Ni)
print(f"Thermal inputs: {delta_T:.1f} K, heat of solution",
      f"{heat_solution:.2f} eV")
show("Solubility change across joint", 100*solubility_change, "%")
show("Flux factor from solubility alone, cathode hotter", thermal_factor)
print(f"Stress inputs: {stress*1e-6:.1f} MPa,",
      f"solute volume {solute_volume*1e30:.1f} angstrom^3")
show("Stress energy / electrical work", stress_ratio)
show("Field ratio from resistivity, c along/across", rho_ratio)
show("Thermal conductivity", conductivity, "W/(m K)")
show("Joule heating inside tin", joule*1e3, "mK")
show("Interface rate that doubles aligned life", k_half*1e6, "um/s")
show("Life ratio across/along at that rate", r_slow)
show("Start-up time L^2/D along c", height**2/D_c, "s")
show("Start-up time L^2/D across c", height**2/D_a, "s")
show("Tin height left after Cu6Sn5 growth", tin_left*1e6, "um")
print("no test failed")
```

Printed output:

```
Temperature: 423 K
Tin height L: 50 um
Joint width W: 250 um
Current density: 1e+04 A/cm2
Tin resistivity: 17 uohm cm
Cu D along c: 1e-05 cm2/s
Cu D across c: 2e-07 cm2/s
Cu anisotropy r: 50
Effective charge size, Cu: 3
Dissolved Cu per Sn atom: 2e-05
Atomic density Sn: 3.7e+22 cm^-3
Atomic density Cu: 8.5e+22 cm^-3
Cu pad thickness: 10 um
Channel: least distance to atom centre: 2.06 angstrom
Channel: greatest such distance on axis: 2.1 angstrom
Channel wall: widest opening: 1.95 angstrom
Electric field: 0.17 V/cm
Thermal voltage kT/e: 36.45 mV
Drift number P: 0.07
Cu drift speed along c: 1.4 um/s
Cu flux along c: 1.04e+14 cm^-2 s^-1
Cu life, c along current: 228 h
Cu life, c across current: 1.14e+04 h
Tilt that doubles shortest life: 45.6 deg
Median Cu life, random grains: 861 h
Mean Cu life, random grains: 2328 h
Cu life if tin were isotropic, same mean D: 658 h
Void inputs: D_Sn 1.0e-12 cm2/s, Z_Sn 10, thickness 1.0 um
Tin voiding life: 596 h
Tilt where Cu life equals voiding life: 52.5 deg
Share failing by Cu loss before voiding: 39.1 %
Share failing before half voiding life: 12.8 %
D/D_c at 30 deg, wide joint: 0.755
D/D_c at 30 deg, tall column: 0.0755
D/D_c, aligned and crossed grains stacked: 0.0393
Side-wall flux factor, example strip at 30 deg: 0.92
Connected share at 60 deg, W/L=5, formula: 0.654
Same from finite elements, coarse grid, r=1000: 0.691
Ni D along c: 0.0001 cm2/s
Ni D across c: 4e-09 cm2/s
Ni anisotropy: 2.5e+04
Ni layer: 2.0 um, density 9.10e+22 cm^-3
Ni per Sn atom for same aligned life, same Z: 4.28e-07
Thermal inputs: 1.0 K, heat of solution 0.35 eV
Solubility change across joint: 2.27 %
Flux factor from solubility alone, cathode hotter: 1.34
Stress inputs: 5.0 MPa, solute volume 12.0 angstrom^3
Stress energy / electrical work: 0.147
Field ratio from resistivity, c along/across: 1.4
Thermal conductivity: 60 W/(m K)
Joule heating inside tin: 8.85 mK
Interface rate that doubles aligned life: 40 um/s
Life ratio across/along at that rate: 25.5
Start-up time L^2/D along c: 2.5 s
Start-up time L^2/D across c: 125 s
Tin height left after Cu6Sn5 growth: 30.9 um
no test failed
```
